\section*{Roth's g factor and the effective mass from the eight-band Kane model, part 2}

Conduction electrons in InSb and GaAs have a light mass $m^*$ and a $g$ factor far from the free value 2. In the eight-band Kane model both follow from the coupling of the s-like conduction state $S$ to the p-like valence states $R_l=X,Y,Z$, $\langle S|H|R_l\rangle=iPk_l$, with $P^2=E_p\hbar^2/2m_0$.

The conduction edge is at zero energy. The valence levels $\Gamma_8$ ($j=3/2$) and $\Gamma_7$ ($j=1/2$) lie at $-E_g$ and $-E_g-\Delta$. The electron has charge $-e$ and free mass $m_0$; $\mu_B=e\hbar/2m_0$, and $\hbar\mathbf k=\mathbf p+e\mathbf A$. The orbital angular momentum $\mathbf L$ and the spin $\mathbf s=\boldsymbol\sigma/2$ are in units of $\hbar$.

The first derivation eliminated the valence envelopes, dropping the valence states' own free kinetic and Zeeman energies (the "bare valence terms"). For the conduction envelope $F_S$, with $G(E)=(E-H_v)^{-1}$ and $H_v$ the valence block,
\begin{equation}
EF_S=\left[\frac{\hbar^2k^2}{2m_0}+\mu_B\boldsymbol\sigma\cdot\mathbf B+P^2k_jG_{jl}(E)k_l\right]F_S .\label{eff}
\end{equation}
At the band edge this gave $m_0/m^*=1+E_pa$ and
\begin{equation}
g=2-2E_pb,\label{gb}
\end{equation}
\begin{equation}
a=\frac13\left(\frac2{E_g}+\frac1{E_g+\Delta}\right),\qquad
b=\frac13\left(\frac1{E_g}-\frac1{E_g+\Delta}\right).\label{ab2}
\end{equation}
Written out, the second result is Roth's formula,
\begin{equation}
g=2-\frac{2E_p}{3}\,\frac{\Delta}{E_g(E_g+\Delta)},\label{roth}
\end{equation}
or, level by level,
\begin{equation}
g=2-\frac{2E_p}{3E_g}+\frac{2E_p}{3(E_g+\Delta)} .\label{levels}
\end{equation}

The second derivation treats single Landau levels $n=0,1,2,\dots$ for a uniform field $B$ along $z$ and $k_z=0$. Their free kinetic energy is $(2n+1)\mu_BB$ and their bare spin energy $s\mu_BB$, with $s=+1$ for spin up (along the field) and $-1$ for spin down. With $\ell^2=\hbar/eB$,
\begin{equation}
\frac{P^2}{\ell^2}=E_p\,\frac{\hbar^2}{2m_0\ell^2}=E_p\,\mu_BB .\label{unit}
\end{equation}
The p orbitals $|{+1}\rangle$, $|0\rangle=Z$ and $|{-1}\rangle$ are labelled by $L_z$. Acting on level $n$ with spin $s$, the coupling gives
\begin{equation}
-\frac{iP}{\ell}\left[\sqrt{n+1}\;|{-1},s,n{+}1\rangle-\sqrt n\;|{+1},s,n{-}1\rangle\right].\label{channels}
\end{equation}
These are two channels; $n=0$ has only the first.

The examples use $E_g=0.24$, $\Delta=0.80$, $E_p=23$ eV for InSb (giving $m^*\approx0.014\,m_0$, $g\approx-47$) and $E_g=1.50$, $\Delta=0.34$, $E_p=26$ eV for GaAs (giving $m^*\approx0.058\,m_0$, $g\approx-0.14$).

\subsection{How the circular orbitals share the valence levels}

The intermediate states in \eqref{channels} have definite $L_z$ and spin, but the valence eigenstates have definite $j$. We need the weight of each product state in $\Gamma_8$ and $\Gamma_7$.

If orbital and spin point the same way, the state is $|{+1},\uparrow\rangle$ or $|{-1},\downarrow\rangle$, with $m_j=\pm3/2$. Such a state belongs wholly to $j=3/2$. For the opposed combination $|{-1},\uparrow\rangle$, apply the raising operator $J_+=L_++s_+$ to $|\tfrac32,-\tfrac32\rangle=|{-1},\downarrow\rangle$. With $L_+|{-1}\rangle=\sqrt2\,|0\rangle$ and $s_+|\downarrow\rangle=|\uparrow\rangle$, the result is $\sqrt2\,|0,\downarrow\rangle+|{-1},\uparrow\rangle$. Its squared norm is 3, so
\begin{equation}
|\tfrac32,-\tfrac12\rangle=\sqrt{\tfrac23}\,|0,\downarrow\rangle+\sqrt{\tfrac13}\,|{-1},\uparrow\rangle .
\end{equation}
The state $|{-1},\uparrow\rangle$ thus has weight $1/3$ in $\Gamma_8$. The remaining $2/3$ lies in $|\tfrac12,-\tfrac12\rangle$, the other state with the same $m_j$, and hence in $\Gamma_7$. Time reversal gives the same weights for $|{+1},\downarrow\rangle$.

The average inverse energy distance is therefore
\begin{equation}
w_\parallel=\frac1{E_g},\qquad
w_\times=\frac13\left(\frac1{E_g}+\frac2{E_g+\Delta}\right)\label{weights}
\end{equation}
for the aligned and opposed combinations. Since $\Gamma_7$ is farther away, $w_\times<w_\parallel$ for $\Delta>0$.

\subsection{The shifted levels}

In second-order perturbation theory a valence state below the conduction edge raises the conduction level by the squared coupling divided by the energy distance. No two conduction levels mix through the valence states here. The valence eigenstates reached through the opposed combinations do contain the orbital $|0\rangle$, but at $k_z=0$ that orbital has no coupling to $S$. With \eqref{unit}, \eqref{channels} and \eqref{weights}, the levels are
\begin{align}
E_{n\uparrow}&=\mu_BB\left\{2n+1+1+E_p\left[(n+1)w_\times+nw_\parallel\right]\right\},\label{up}\\
E_{n\downarrow}&=\mu_BB\left\{2n+1-1+E_p\left[(n+1)w_\parallel+nw_\times\right]\right\}.\label{down}
\end{align}
For spin up, the channel with $L_z=-1$ is opposed and the one with $L_z=+1$ is aligned. For spin down the roles are exchanged.

Subtracting the two lines gives the spin splitting:
\begin{equation}
\frac{E_{n\uparrow}-E_{n\downarrow}}{\mu_BB}=2+E_p(w_\times-w_\parallel)
=2-\frac{2E_p}{3}\left(\frac1{E_g}-\frac1{E_g+\Delta}\right).
\end{equation}
To first order in $B$ this is independent of $n$, and it equals $2-2E_pb$. At finite field it is not: \eqref{implicit} below gives $-45.4$, $-42.4$ and $-39.9$ for $n=0,1,2$ in InSb at 1 T. Combining the fractions gives Roth's formula again. The spacing of successive levels with the same spin is
\begin{align}
E_{n+1,s}-E_{n,s}&=\mu_BB\left[2+E_p(w_\times+w_\parallel)\right]\nonumber\\
&=2\mu_BB\left[1+\frac{E_p}{3}\left(\frac2{E_g}+\frac1{E_g+\Delta}\right)\right].
\end{align}
Setting it equal to $\hbar eB/m^*=2\mu_BB\,m_0/m^*$ gives the earlier mass.

This route shows where the negative $g$ comes from. In the lowest Landau level a single channel is open, and it has $L_z=-1$. A spin-down electron reaches a pure $\Gamma_8$ state at distance $E_g$. A spin-up electron reaches a state that is two-thirds $\Gamma_7$ and therefore farther away on average. The spin-down level is pushed up more. If this difference exceeds the bare splitting $2\mu_BB$, spin up becomes the lower state.

\subsection{Strong fields}

At $k_z=0$ each conduction level couples to a closed set of valence states. If the bare valence terms are dropped, their amplitudes can be eliminated without approximation by keeping $E$ in the denominators. This replaces $E_g$ by $E_g+E$ in \eqref{weights}. Since $w_\parallel=a+b$ and $w_\times=a-b$, the levels obey
\begin{equation}
E=(2n+1)\mu_BB\,[1+E_pa(E)]+s\mu_BB\,[1-E_pb(E)].\label{implicit}
\end{equation}
Here $a(E)$ and $b(E)$ are \eqref{ab2} with $E_g\to E_g+E$. As $E$ rises, the valence states recede and both band contributions weaken.

To find the first correction, write $a(E)\approx a-a_1E$ and $b(E)\approx b-b_1E$, where
\begin{equation}
a_1=\frac13\left[\frac2{E_g^2}+\frac1{(E_g+\Delta)^2}\right],\quad
b_1=\frac13\left[\frac1{E_g^2}-\frac1{(E_g+\Delta)^2}\right].
\end{equation}
For $n=0$ the correction to the level $s$ is $-E_p\mu_BB\,(a_1-sb_1)E_s$. It suffices to use the uncorrected $E_s=\tfrac12\hbar\omega_c+\tfrac12sg\mu_BB$, with $\hbar\omega_c=\hbar eB/m^*$. Subtracting spin down from spin up and dividing by $\mu_BB$ gives
\begin{equation}
\delta g=E_p\left(b_1\hbar\omega_c-a_1g\mu_BB\right).
\end{equation}
For InSb at 1 T, $\hbar\omega_c=8.37$ meV and $g\mu_BB=-2.73$ meV. The parameters give $a_1=11.9$ and $b_1=5.48$ eV$^{-2}$, so
\begin{equation}
\delta g=23\,(5.48\times0.00837+11.9\times0.00273)\approx1.8 .
\end{equation}
The full solution without bare valence terms moves $g$ from $-47.1$ to $-45.4$, a change of 1.7. At 5 T it gives $-40.0$. Including the bare valence terms changes that value by 0.05. These terms give the heavy holes a free-electron curvature of the wrong sign. Typical remote-band Luttinger terms ($\gamma_1'=3.25$, $\gamma_2'=-0.2$, $\gamma_3'=0.9$, $\kappa'=-1.3$) give $-39.3$ instead for a field along a cube axis ($-39.0$ along [111]), so the recession of the valence levels accounts for about nine tenths of the shift. In GaAs $g$ moves from $-0.135$ to $-0.122$ at 5 T, or to $-0.118$ with the bare terms. Typical remote-band Luttinger terms ($\gamma_1'=1.20$, $\gamma_2'=-0.83$, $\gamma_3'=0.04$, $\kappa'=-1.69$) give $-0.113$ for a field along a cube axis ($-0.110$ along [111]). There the valence terms are not negligible beside the shift, but all are small in absolute size.

\subsection{What each derivation assumes}

Both derivations rest on the same eight bands, the single constant $P$, envelopes that vary little over a unit cell (the magnetic length $\ell$, 26 nm at 1 T and 11 nm at 5 T, must be large compared with the lattice constant of about 0.6 nm), and a free-spin value of 2. They cannot test these assumptions against each other. They differ in what they require beyond them.

The elimination of the valence envelopes needs neither a special field direction nor Landau levels. Its result is built from $k^2$ and $\boldsymbol\sigma\cdot\mathbf B$, so it shows that mass and $g$ are isotropic in this model. It does require that the order of the components of $\mathbf k$ be kept. If they were treated as ordinary numbers, the mass would survive and the band contribution to $g$ would vanish. It also requires energies well below $E_g$, since $G$ was evaluated at the band edge. The second-order shifts of the other derivation require the same.

The level-by-level derivation needs a uniform field along $z$ and $k_z=0$. By itself it says nothing about other directions. For $k_z\neq0$ the orbital $|0\rangle$ also couples, and a spin-up level $n$ can reach a spin-down level $n+1$ by two paths. The first derivation shows that their sum vanishes, at any energy as long as the bare valence terms are dropped: the terms in $\sigma_x$ and $\sigma_y$ contain the commutators of $k_z$ with $k_y$ and $k_x$, which are zero for this field. In return, the second derivation uses ordinary matrix elements between discrete states. The extension to strong fields is open to both: keeping $G(E)$ in \eqref{eff} gives \eqref{implicit} as well, and for $k_z\neq0$ with $(2n+1)\mu_BB$ replaced by $(2n+1)\mu_BB+\hbar^2k_z^2/2m_0$.

\subsection{Bands outside the model}

The next p-like conduction states lie at energies $E_{8c}$ ($j=3/2$) and $E_{7c}$ ($j=1/2$) above the edge, with coupling energy $E_p'$. The earlier algebra applies with $1/E_g\to-1/E_{8c}$ and $1/(E_g+\Delta)\to-1/E_{7c}$, because these states lie above and push downward. Hence
\begin{align}
\delta\left(\frac{m_0}{m^*}\right)&=-\frac{E_p'}{3}\left(\frac2{E_{8c}}+\frac1{E_{7c}}\right),\\
\delta g&=-\frac{2E_p'}{3}\left(\frac1{E_{7c}}-\frac1{E_{8c}}\right).
\end{align}
This estimate omits the coupling of the upper states to the valence band. With rough values $E_p'=6$ eV, $E_{8c}=3.2$ eV and $E_{7c}=3.0$ eV for GaAs, $m_0/m^*$ falls by 1.9 and $g$ by 0.08. The results become $m^*\approx0.065\,m_0$ and $g\approx-0.22$. For InSb, with $E_{8c}=3.3$ eV, $E_{7c}=2.9$ eV and the same $E_p'$, $g$ falls by 0.17 from this term. For $g$ the omitted coupling is larger than the term kept. For the mass it is smaller. With the values of $\Delta^-$ given below the factor is 100 to 300 in GaAs, but only 1.1 to 3 in InSb, where the omitted coupling changes $m_0/m^*$ by $-1.7$ or $+0.6$, against $-1.9$ from the term kept. A spin-orbit element $(\Delta^-/3)\,\mathbf L\cdot\boldsymbol\sigma$ between the upper and the valence p states changes $g$ linearly in $\Delta^-$ to leading order, with a sign set by the relative phases of the couplings. The change is 0.16 to 0.27 in GaAs for $|\Delta^-|=0.05$ to $0.085$ eV, and about 2.4 in InSb for $|\Delta^-|\approx0.24$ eV (2.0 or 2.8, depending on the sign, when higher orders are kept with the unmixed edges held fixed). The value $-0.22$ is therefore not a corrected $g$ for GaAs.

\subsection{The two real materials}

Measured low-temperature values are roughly $m^*=0.014\,m_0$ and $g=-50$ for InSb, and roughly $0.067\,m_0$ and $-0.4$ for GaAs. The parameters used here are typical, and the eight-band formulas describe InSb to better than 10\%. For GaAs they give a mass about 14\% too small and no reliable $g$: lowering $E_p$ to about 22 eV to reproduce the measured mass gives $g\approx+0.2$, of the wrong sign. By \eqref{gb}, $g$ vanishes at $E_p=1/b=24.4$ eV, only 6\% below the value used. Raising $E_p$ by 10\%, with the gap and $\Delta$ held fixed, changes $g$ from $-0.14$ to $-0.35$. Even the sign thus depends on a parameter known no better than this, and remote bands matter at the same level. The result is still more sensitive to the assumption of a single $P$. The neglected spin-orbit part of the momentum coupling makes the coupling energies of $\Gamma_8$ and $\Gamma_7$ differ, and by \eqref{levels} a difference of 1\% moves the GaAs $g$ by 0.09. The neglected excess of the free-spin value over 2, which is 0.002, does not.

With $E_p$ and $\Delta$ held fixed (a 1\% change of either moves the GaAs $g$ by 0.02), temperature enters in three ways: through the thermal energy compared with the spin splitting, through the gap, and through the occupation of states above the band edge, where $|2-g|$ is smaller. At 4 K, $kT=0.34$ meV. The InSb spin splitting at 1 T, 2.7 meV from the band-edge $g$ and 2.6 meV in the lowest Landau level, is well above this, while that of the GaAs model, 0.008 meV, is far below it. Near 300 K the gaps are roughly 0.17 and 1.42 eV. Inserting them with $\Delta$ and $E_p$ fixed gives $g=-72$ for InSb and $-0.36$ for GaAs. These numbers show the sensitivity to the gap and are not predictions. At 300 K the electrons lie 40 to 50 meV above the edge on average, and a Boltzmann average of the spin splitting within the same model, without valence terms, turns these values into $-47$ and $-0.24$. With the remote-band Luttinger terms quoted above the averages become about $-45$ and $-0.17$. Intrinsic InSb at 300 K has its Fermi level only about $0.6\,kT$ below the conduction edge (for a hole mass of $0.43\,m_0$), and Fermi statistics lowers its $|g|$ by a further 1 to 2.5, depending on whether the occupation or its energy derivative is the weight. Part of the measured gap change comes from lattice vibrations, whose effect on $g$ is not obtained by putting the measured gap into a formula for a rigid lattice. In GaAs the measured $g$ in fact moves toward zero on warming, opposite to this substitution. The model moves in that direction when little of the gap change is inserted: the same Boltzmann average, without valence terms, is $-0.04$ for a gap of 1.50 eV and $-0.09$ for 1.48 eV. These averages also leave out the zero-field spin splitting, cubic in $k$, that inversion asymmetry produces in the real crystals and that the eight-band model does not contain. At 40 meV along [110] a fourteen-band estimate, with a coupling energy of about 18 eV between the valence and the upper p states, gives several tenths of a meV in GaAs, far above the Zeeman splitting at 1 T, and of order 1 meV in InSb. The remaining values are in the numerical output.

\section*{Computed results}
\begin{verbatim}
Bohr magneton = 0.05788 meV/T
hbar^2/(2 m0) = 0.03810 eV nm^2
kT at 4 K = 0.345 meV
free-electron g minus 2 (neglected) = 0.00232
--- InSb: Eg = 0.24 eV, Delta = 0.80 eV, Ep = 23.0 eV
P = 0.9361 eV nm
m0/m*: Gamma8 part = 63.889, Gamma7 part = 7.372
m0/m* formula = 72.261, Landau levels = 72.261
m*/m0 = 0.01384
g: Gamma8 part = -63.889, Gamma7 part = +14.744
g formula = -47.145, Landau levels = -47.145
Ep at which g = 0: 0.94 eV
cyclotron energy at 1 T = 8.365 meV
Zeeman splitting |g| muB B at 1 T = 2.7289 meV
n=0 g at 1 T: -45.434 without, -45.450 with bare valence terms
n=0 g at 5 T: -39.964 without, -40.015 with bare valence terms
upper bands: Ep' = 6.0, E8c = 3.3, E7c = 2.9 eV
upper bands: change of g = -0.167, of m0/m* = -1.902
with upper bands: g = -47.312, m*/m0 = 0.01421
Ep raised by 10%: g = -52.060, m*/m0 = 0.01260
gap 0.17 eV (near 300 K): g = -72.389, m*/m0 = 0.01009
--- GaAs: Eg = 1.50 eV, Delta = 0.34 eV, Ep = 26.0 eV
P = 0.9953 eV nm
m0/m*: Gamma8 part = 11.556, Gamma7 part = 4.710
m0/m* formula = 17.266, Landau levels = 17.266
m*/m0 = 0.05792
g: Gamma8 part = -11.556, Gamma7 part = +9.420
g formula = -0.135, Landau levels = -0.135
Ep at which g = 0: 24.35 eV
cyclotron energy at 1 T = 1.999 meV
Zeeman splitting |g| muB B at 1 T = 0.0078 meV
n=0 g at 1 T: -0.133 without, -0.132 with bare valence terms
n=0 g at 5 T: -0.122 without, -0.118 with bare valence terms
upper bands: Ep' = 6.0, E8c = 3.2, E7c = 3.0 eV
upper bands: change of g = -0.083, of m0/m* = -1.917
with upper bands: g = -0.219, m*/m0 = 0.06515
Ep raised by 10%: g = -0.349, m*/m0 = 0.05293
gap 1.42 eV (near 300 K): g = -0.358, m*/m0 = 0.05515
\end{verbatim}
